**Casimir pressure across a 100 nm gap: ideal plates and neglected effects**

The program tests P = −π²ħc/(240d⁴), where d is the gap, ħ the reduced Planck constant, c the speed of light, and a negative P means attraction. It adds the zero-point energies of all modes in a closed box, for two cutoff shapes and without subtraction, and asserts that the numerical derivative agrees with the formula. An integral over imaginary frequencies must give the same ideal pressure. Determinants of discretized wave equations test the round-trip factor for both polarizations. Further assertions cover the oscillator product, the thermal shift of ideal plates, weak field penetration, the roughness average and the electrostatic pressure. The output gives −13.00 Pa for ideal plates at 100 nm and −5.75 Pa for thick plates of a lossless plasma metal with a rough copper-like plasma energy of 9 eV. It also shows that a 1 V bias produces an attraction of 443 Pa, about 34 times the ideal Casimir value.

## Numerical verification

```python
# Result under test: ideal-metal Casimir pressure at zero temperature,
#     P = -pi^2 hbar c / (240 d^4),   negative = attraction,
# for parallel plates separated by a vacuum gap d.
# Symbols: k = wave number along the plates, omega = mode frequency,
# xi = imaginary frequency, kappa = sqrt(k^2 + xi^2/c^2),
# r = reflection amplitude, delta = c/omega_p = plasma penetration depth.
# The program also sizes effects absent from the ideal model.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import cholesky_banded

hbar, c, kB = const.hbar, const.c, const.k
eV, eps0, pi = const.e, const.epsilon_0, np.pi

gap = 100e-9
plasma_energy_eV = 9.0       # rough copper-like value
damping_energy_eV = 0.03     # rough copper-like value
temperature = 350.0
plate_width = 10e-6
rms_roughness = 3e-9
bias = 1.0


def casimir(d):
    return -pi**2 * hbar * c / (240 * d**4)


# Direct zero-point sum in a closed box, with no subtraction.
box_nodes, box_weights = np.polynomial.legendre.leggauss(400)


def region_energy(length, cutoff_time, cutoff, reach):
    omega_max = reach / cutoff_time
    k = 0.5 * omega_max / c * (box_nodes + 1)
    weight = 0.5 * omega_max / c * box_weights
    n = np.arange(int(omega_max * length / (pi * c)) + 1)[:, None]
    omega = c * np.sqrt(k**2 + (n * pi / length)**2)
    polarizations = np.where(n == 0, 1, 2)
    terms = polarizations * k * omega * cutoff(omega * cutoff_time) * weight
    return hbar / (4 * pi) * np.sum(terms)


def box_pressure(d, epsilon, cutoff, reach):
    box = 10 * d
    cutoff_time = epsilon * d / (pi * c)
    step = 0.005 * d
    energies = []
    for x in (d - step, d + step):
        energies.append(region_energy(x, cutoff_time, cutoff, reach)
                        + region_energy(box - x, cutoff_time, cutoff, reach))
    return -(energies[1] - energies[0]) / (2 * step)


mode_results = []
for cutoff, reach in ((lambda x: np.exp(-x), 40.0),
                      (lambda x: np.exp(-x**2), 7.0)):
    coarse = box_pressure(gap, 0.2, cutoff, reach)
    fine = box_pressure(gap, 0.1, cutoff, reach)
    # The leading cutoff error is quadratic, so extrapolate it away.
    value = (4 * fine - coarse) / 3
    expected = casimir(gap) - casimir(9 * gap)
    assert abs(value / expected - 1) < 1e-3
    mode_results.append(value)


# Reflection amplitudes; q = xi/c and s = (permittivity - 1) q^2.
def reflections(kappa, q, s):
    K = np.sqrt(kappa**2 + s)
    te = (kappa - K) / (kappa + K)
    tm = ((q**2 + s) * kappa - q**2 * K) / ((q**2 + s) * kappa + q**2 * K)
    return te, tm


# Determinant of the layered wave equation in a box, dimensionless lengths.
def wave_log_determinant(d, polarization):
    h, half_box, thickness = 0.005, 12.0, 3.0
    count = int(round(2 * half_box / h))
    z = -half_box + h * (np.arange(count) + 0.5)
    metal = (abs(z) > d / 2) & (abs(z) < d / 2 + thickness)
    k_squared, q_squared, s = 0.5, 0.5, 8.0
    permittivity = np.where(metal, 1 + s / q_squared, 1.0)
    if polarization == 0:
        a = np.ones(count)
        b = k_squared + permittivity * q_squared
    else:
        a = 1 / permittivity
        b = k_squared / permittivity + q_squared
    band = np.zeros((2, count - 1))
    band[0] = (a[:-1] + a[1:]) / h**2 + (b[:-1] + b[1:]) / 2
    band[1, :-1] = -a[1:-1] / h**2
    return 2 * np.sum(np.log(cholesky_banded(band, lower=True)[0]))


for polarization in (0, 1):
    r = reflections(1.0, np.sqrt(0.5), 8.0)[polarization]
    direct = (wave_log_determinant(0.5, polarization)
              - wave_log_determinant(1.0, polarization))
    formula = np.log((1 - r**2 * np.exp(-1.0)) / (1 - r**2 * np.exp(-2.0)))
    assert abs(direct / formula - 1) < 1e-3

# Oscillator free-energy difference against its imaginary-frequency sum.
x1, x2 = 2.0, 0.7
m = np.arange(1, 200001)
product_sum = np.log(x1 / x2) + np.sum(
    np.log((x1**2 + (2*pi*m)**2) / (x2**2 + (2*pi*m)**2)))
assert abs(product_sum - np.log(np.sinh(x1/2) / np.sinh(x2/2))) < 2e-6

nodes, weights = np.polynomial.legendre.leggauss(120)


def exchange(y, d, q, s):
    total = 0.0
    for r in reflections(y / (2 * d), q, s):
        factor = r**2 * np.exp(-y)
        total = total + factor / (1 - factor)
    return total


def pressure_zero(d, omega_p):
    y = 22.5 * (nodes + 1)[:, None]
    u = 0.5 * (nodes + 1)[None, :]
    values = y**3 * exchange(y, d, u * y / (2 * d), (omega_p / c)**2)
    integral = 22.5 * 0.5 * (weights @ values @ weights)
    return -hbar * c / (32 * pi**2 * d**4) * integral


def pressure_warm(d, T, omega_p, damping=0.0):
    total, index = 0.0, 0
    while True:
        xi = 2 * pi * index * kB * T / hbar
        lower = 2 * xi * d / c
        if lower > 45:
            break
        xi_safe = max(xi, 1e3)  # numerical static limit, in rad/s
        s = (omega_p / c)**2 * xi_safe / (xi_safe + damping)
        y = lower + 22.5 * (nodes + 1)
        term = 22.5 * np.sum(weights * y**2 * exchange(y, d, xi_safe/c, s))
        total += (0.5 if index == 0 else 1.0) * term
        index += 1
    return -kB * T / (8 * pi * d**3) * total


ideal = casimir(gap)
perfect_frequency = 1e25     # numerical perfect-reflector limit, rad/s
imaginary_result = pressure_zero(gap, perfect_frequency)
assert abs(imaginary_result / ideal - 1) < 1e-6


def thermal_shift(T):
    return -pi**2 * (kB * T)**4 / (45 * (hbar * c)**3)


hot_difference = pressure_warm(gap, 3000, perfect_frequency) - ideal
assert abs(hot_difference / thermal_shift(3000) - 1) < 1e-3

omega_p = plasma_energy_eV * eV / hbar
damping = damping_energy_eV * eV / hbar
delta = c / omega_p
wide_gap = 10e-6
loss = 1 - pressure_zero(wide_gap, omega_p) / casimir(wide_gap)
# Second-order penetration gives a deviation of about one percent here.
assert abs(loss / (16 * delta / (3 * wide_gap)) - 1) < 0.02

plasma_cold = pressure_zero(gap, omega_p)
plasma_warm = pressure_warm(gap, temperature, omega_p)
drude_warm = pressure_warm(gap, temperature, omega_p, damping)
assert 0 < plasma_cold / ideal < 1

# Average the local ideal pressure over a sinusoidal gap variation.
phase = 2 * pi * np.arange(1000) / 1000
rough_gap = gap + np.sqrt(2) * rms_roughness * np.cos(phase)
rough_change = np.mean(casimir(rough_gap)) / ideal - 1
assert abs(rough_change / (10 * (rms_roughness / gap)**2) - 1) < 0.01

# Coulomb field of a wide charged disc acting on the opposite charge.
electric = eps0 * bias**2 / (2 * gap**2)
charge_density = eps0 * bias / gap
disc_integral = quad(lambda x: x / (1 + x*x)**1.5, 0, 10)[0]
disc_integral += quad(lambda x: x / (1 + x*x)**1.5, 10, 1000)[0]
coulomb_pressure = charge_density**2 * disc_integral / (2 * eps0)
assert abs(coulomb_pressure / electric - 1) < 2e-3
equal_bias = gap * np.sqrt(2 * abs(ideal) / eps0)

print(f"Gap: {gap*1e9:.0f} nm")
print(f"hbar*c: {hbar*c:.5e} J m")
print(f"pi^2*hbar*c/240: {pi**2*hbar*c/240:.5e} J m")
print(f"Gap to fourth power: {gap**4:.3e} m^4")
print(f"Ideal Casimir pressure: {ideal:.4f} Pa")
print(f"Ideal energy per area: {ideal*gap/3*1e6:.4f} uJ/m^2")
print(f"Box sum, exponential cutoff: {mode_results[0]:.4f} Pa")
print(f"Box sum, Gaussian cutoff: {mode_results[1]:.4f} Pa")
print(f"Box formula with outside gap: {casimir(gap)-casimir(9*gap):.4f} Pa")
print(f"Imaginary-frequency result: {imaginary_result:.4f} Pa")
for d in (50e-9, 90e-9, 110e-9, 200e-9):
    print(f"Ideal pressure at {d*1e9:.0f} nm: {casimir(d):.4f} Pa")
print(f"Copper-like plasma energy: {plasma_energy_eV:.1f} eV")
print(f"Copper-like damping energy: {damping_energy_eV:.2f} eV")
print(f"Plasma penetration depth: {delta*1e9:.2f} nm")
print(f"Gap photon scale hbar*c/(2d): {hbar*c/(2*gap*eV):.3f} eV")
print(f"Plasma-metal pressure at 0 K: {plasma_cold:.3f} Pa")
print(f"Plasma/ideal pressure ratio: {plasma_cold/ideal:.4f}")
print(f"Operating temperature: {temperature:.0f} K")
print(f"Plasma-metal pressure when warm: {plasma_warm:.3f} Pa")
print(f"Drude-metal pressure when warm: {drude_warm:.3f} Pa")
print(f"Ideal thermal pressure shift: {thermal_shift(temperature):.3e} Pa")
print(f"RMS gap roughness: {rms_roughness*1e9:.1f} nm")
print(f"Roughness increase in ideal-plate attraction: {100*rough_change:.3f} %")
print(f"Plate width: {plate_width*1e6:.1f} um")
print(f"Edge-effect scale d/width: {100*gap/plate_width:.2f} %")
print(f"Applied bias: {bias:.1f} V")
print(f"Electric field at this bias: {bias/gap/1e8:.3f} MV/cm")
print(f"Electrostatic attraction, magnitude: {electric:.2f} Pa")
print(f"Electrostatic/Casimir ratio: {electric/abs(ideal):.2f}")
print(f"Bias matching ideal Casimir pressure: {equal_bias:.4f} V")
print(f"One atmosphere pressure difference: {const.atm:.0f} Pa")
print(f"Atmosphere/Casimir ratio: {const.atm/abs(ideal):.0f}")
print("OK")
```

Running it gives:

```
Gap: 100 nm
hbar*c: 3.16153e-26 J m
pi^2*hbar*c/240: 1.30013e-27 J m
Gap to fourth power: 1.000e-28 m^4
Ideal Casimir pressure: -13.0013 Pa
Ideal energy per area: -0.4334 uJ/m^2
Box sum, exponential cutoff: -13.0003 Pa
Box sum, Gaussian cutoff: -12.9990 Pa
Box formula with outside gap: -12.9993 Pa
Imaginary-frequency result: -13.0013 Pa
Ideal pressure at 50 nm: -208.0201 Pa
Ideal pressure at 90 nm: -19.8160 Pa
Ideal pressure at 110 nm: -8.8800 Pa
Ideal pressure at 200 nm: -0.8126 Pa
Copper-like plasma energy: 9.0 eV
Copper-like damping energy: 0.03 eV
Plasma penetration depth: 21.93 nm
Gap photon scale hbar*c/(2d): 0.987 eV
Plasma-metal pressure at 0 K: -5.752 Pa
Plasma/ideal pressure ratio: 0.4424
Operating temperature: 350 K
Plasma-metal pressure when warm: -5.752 Pa
Drude-metal pressure when warm: -5.630 Pa
Ideal thermal pressure shift: -3.784e-06 Pa
RMS gap roughness: 3.0 nm
Roughness increase in ideal-plate attraction: 0.904 %
Plate width: 10.0 um
Edge-effect scale d/width: 1.00 %
Applied bias: 1.0 V
Electric field at this bias: 0.100 MV/cm
Electrostatic attraction, magnitude: 442.71 Pa
Electrostatic/Casimir ratio: 34.05
Bias matching ideal Casimir pressure: 0.1714 V
One atmosphere pressure difference: 101325 Pa
Atmosphere/Casimir ratio: 7793
OK
```
